\section*{Born Charge of GaAs from Its Zone-Centre Phonon Frequencies}

\section{Problem}

A pure, insulating GaAs crystal has a transverse optical (TO) mode at $268\ \mathrm{cm^{-1}}$ and a longitudinal optical (LO) mode at $292\ \mathrm{cm^{-1}}$, both near the zone centre. Its electronic relative permittivity is $\varepsilon_\infty=10.9$, its cubic lattice constant is $a=5.653$ angstrom, and the atomic masses are $69.723$ u for Ga and $74.9216$ u for As.

\begin{enumerate}
\item Find the magnitude of the Born charge $Z$, in units of the elementary charge $e$.
\item Find the electric field that accompanies a longitudinal relative displacement of 1 pm.
\item Find the static permittivity implied by the same data.
\item Decide how many digits of $|Z|$ the data support.
\end{enumerate}

The Born charge of a sublattice is defined by a response. Displace that sublattice rigidly by $u$ while the macroscopic electric field is held at zero. The dipole moment of each primitive cell changes by $Zeu$. This change includes the motion of the electrons, so $Z$ is not a count of electrons transferred from one atom to the other.

``Near the zone centre'' means a wavelength much longer than the cell, yet much shorter than that of infrared light at the same frequency. The second condition allows the field to be treated by electrostatics. SI units are used, and a wavenumber $\tilde\nu$ corresponds to the angular frequency $\omega=2\pi c\tilde\nu$, or $1.88365\times10^{11}$ rad/s per $\mathrm{cm^{-1}}$.

\section{First estimate by scaling}

The LO mode is stiffer because its displacement creates an electric field that pulls the ions back. The size of this extra stiffness gives the charge.

The conventional cube contains $8\times\frac18+6\times\frac12=4$ Ga atoms, hence four formula units. The primitive cell holds one, so
\begin{equation}
\Omega=\frac{a^3}{4}=45.162\ \text{angstrom}^3=4.5162\times10^{-29}\ \mathrm{m^3}.
\end{equation}
In an optical mode the two sublattices move against each other, and the inertia is the reduced mass
\begin{equation}
\mu=\frac{m_{\rm Ga}m_{\rm As}}{m_{\rm Ga}+m_{\rm As}}
=36.1144\ \mathrm{u}=5.9969\times10^{-26}\ \mathrm{kg}.
\end{equation}
The TO force constant is therefore $\mu\omega_{\rm TO}^2=152.83$ N/m. Since a force constant scales as frequency squared, a small fractional rise in frequency doubles in the force constant:
\begin{equation}
\Delta K\approx 2\,\frac{292-268}{268}\times152.83\ \mathrm{N/m}
\approx27.4\ \mathrm{N/m}.
\end{equation}

A relative displacement $w$ gives a dipole density of order $Zew/\Omega$. Its field is of order $Zew/(\varepsilon_0\varepsilon_\infty\Omega)$ if the electrons screen it once, and the force on the charge $Ze$ is of order $Z^2e^2w/(\varepsilon_0\varepsilon_\infty\Omega)$. The natural unit of stiffness is $e^2/(\varepsilon_0\Omega)\approx64.2$ N/m. With an unknown numerical factor set to one,
\begin{equation}
|Z|\sim\sqrt{\frac{27.4\times10.9}{64.2}}\approx2.16 .
\end{equation}
Scaling cannot justify that factor, nor the single power of $\varepsilon_\infty$. Both have to come from the equations of motion and the field equations.

\section{Exact solution of the harmonic model}

\subsection{Equation of motion}

Let $\mathbf w=\mathbf u_{\rm Ga}-\mathbf u_{\rm As}$, and let $\mathbf E$ be the macroscopic field. For a harmonic crystal with a linear electronic response, the energy function per cell at given $\mathbf w$ and $\mathbf E$ is
\begin{equation}
F=\tfrac12Kw^2-Ze\,\mathbf w\cdot\mathbf E
-\tfrac12\varepsilon_0\Omega(\varepsilon_\infty-1)E^2 .
\label{energy}
\end{equation}
Three symmetries are used here. A rigid translation costs no energy, so $F$ depends on the relative displacement. A rigid translation of a neutral crystal at zero field also leaves the cell dipole unchanged, so the two sublattices have opposite Born charges, $Z_{\rm Ga}=-Z_{\rm As}=Z$. Finally, the tetrahedral symmetry reduces the tensors for stiffness, charge and permittivity to scalars.

The constant $K$ is the stiffness at $\mathbf E=0$. It contains the short-range forces and also the local electric fields that remain inside the cell when the macroscopic field vanishes.

The force conjugate to $\mathbf w$ is $-\partial F/\partial\mathbf w=-K\mathbf w+Ze\mathbf E$. It acts on Ga, and its opposite acts on As:
\begin{align}
m_{\rm Ga}\ddot{\mathbf u}_{\rm Ga}&=-K\mathbf w+Ze\mathbf E,\\
m_{\rm As}\ddot{\mathbf u}_{\rm As}&=+K\mathbf w-Ze\mathbf E.
\end{align}
Divide each equation by its mass and subtract the second from the first:
\begin{equation}
\ddot{\mathbf w}=\left(\frac1{m_{\rm Ga}}+\frac1{m_{\rm As}}\right)
(-K\mathbf w+Ze\mathbf E).
\end{equation}
The bracket of inverse masses is $1/\mu$, so
\begin{equation}
\mu\ddot{\mathbf w}=-K\mathbf w+Ze\mathbf E .
\label{motion}
\end{equation}

The cell dipole is $-\partial F/\partial\mathbf E$. Division by $\Omega$ gives the polarization
\begin{equation}
\mathbf P=\frac{Ze}{\Omega}\mathbf w+\varepsilon_0(\varepsilon_\infty-1)\mathbf E .
\label{polarization}
\end{equation}
The same $Z$ appears in the force and in the polarization because both are derivatives of the one mixed term in \eqref{energy}.

\subsection{The field in the two kinds of wave}

Consider a plane wave with wavevector $\mathbf q$. Electrostatics requires $\nabla\times\mathbf E=0$, so $\mathbf E$ is parallel to $\mathbf q$. With no free charge, $\nabla\cdot(\varepsilon_0\mathbf E+\mathbf P)=0$, or
\begin{equation}
\mathbf q\cdot(\varepsilon_0\mathbf E+\mathbf P)=0 .
\label{gauss}
\end{equation}

In a transverse wave $\mathbf w\perp\mathbf q$. The component of \eqref{polarization} along $\mathbf q$ is then $\varepsilon_0(\varepsilon_\infty-1)E$, and \eqref{gauss} becomes $\varepsilon_0\varepsilon_\infty E=0$. The field vanishes, and \eqref{motion} gives
\begin{equation}
K=\mu\omega_{\rm TO}^2 .
\label{to}
\end{equation}

In a longitudinal wave all vectors lie along $\mathbf q$, and \eqref{gauss} with \eqref{polarization} reads
\begin{equation}
\varepsilon_0E+\frac{Ze}{\Omega}w+\varepsilon_0(\varepsilon_\infty-1)E=0 .
\end{equation}
The terms $\varepsilon_0E$ and $-\varepsilon_0E$ cancel, leaving
\begin{equation}
E=-\frac{Zew}{\varepsilon_0\varepsilon_\infty\Omega}.
\label{field}
\end{equation}
The electrons reduce the field by $\varepsilon_\infty$. The charge on which this field acts is still the full Born charge, so $\varepsilon_\infty$ enters the force once and not twice.

Put \eqref{to} and \eqref{field} into \eqref{motion}, with $\ddot w=-\omega_{\rm LO}^2w$:
\begin{equation}
-\mu\omega_{\rm LO}^2w=-\mu\omega_{\rm TO}^2w
-\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty\Omega}w .
\end{equation}
Division by $-\mu w$ gives
\begin{equation}
\omega_{\rm LO}^2-\omega_{\rm TO}^2
=\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty\mu\Omega},
\label{splitting}
\end{equation}
and therefore
\begin{equation}
|Z|=\frac1e\sqrt{\varepsilon_0\varepsilon_\infty\mu\Omega
\left(\omega_{\rm LO}^2-\omega_{\rm TO}^2\right)} .
\label{result}
\end{equation}
Because $Z$ enters squared, the frequencies do not reveal which sublattice is positive.

A useful limit is the diamond structure, where both atoms are of one element. Inversion about the bond centre exchanges them, so their Born charges are equal; neutrality makes the charges opposite. Both must vanish, and \eqref{splitting} gives no splitting.

\subsection{Numbers}

The difference of squared wavenumbers is
\begin{equation}
292^2-268^2=85264-71824=13440\ \mathrm{cm^{-2}},
\end{equation}
which is $4.7687\times10^{26}\ \mathrm{rad^2/s^2}$. With $\varepsilon_0\varepsilon_\infty=9.651\times10^{-11}$ F/m,
\begin{align}
(Ze)^2&=(9.651\times10^{-11})(5.9969\times10^{-26})\nonumber\\
&\quad\times(4.5162\times10^{-29})(4.7687\times10^{26})\ \mathrm{C^2}\nonumber\\
&=1.2464\times10^{-37}\ \mathrm{C^2}.
\end{align}
The root is $|Z|e=3.5305\times10^{-19}$ C, so
\begin{equation}
|Z|=\frac{3.5305\times10^{-19}}{1.6022\times10^{-19}}=2.204\approx2.2 .
\end{equation}

For $w=1$ pm the ionic term $Zew/\Omega$ is $0.78\ \mathrm{uC/cm^2}$ in magnitude. By \eqref{field} the field is $0.81$ MV/cm in magnitude, and the force it exerts opposes the displacement for either sign of $Z$. This field oscillates with the mode; a steady field of that size would exceed the breakdown field of GaAs layers a micrometre or more thick, which is a few tenths of a MV/cm. Much thinner layers can withstand higher fields. The contribution of the oscillating field to the force constant is $28.60$ N/m, which raises $152.83$ N/m to the LO value of $181.42$ N/m within rounding.

\subsection{Static permittivity}

Let a transverse field of frequency $\omega$ drive the crystal. Equation \eqref{motion} becomes $-\mu\omega^2w=-\mu\omega_{\rm TO}^2w+ZeE$, hence
\begin{equation}
w=\frac{ZeE}{\mu(\omega_{\rm TO}^2-\omega^2)} .
\end{equation}
Insert this in \eqref{polarization} and use $\varepsilon=1+P/(\varepsilon_0E)$:
\begin{equation}
\varepsilon(\omega)=\varepsilon_\infty+
\frac{Z^2e^2}{\varepsilon_0\Omega\mu(\omega_{\rm TO}^2-\omega^2)} .
\label{epsilon}
\end{equation}
By \eqref{splitting} the numerator constant $Z^2e^2/(\varepsilon_0\Omega\mu)$ equals $\varepsilon_\infty(\omega_{\rm LO}^2-\omega_{\rm TO}^2)$. At $\omega=0$,
\begin{equation}
\varepsilon(0)=\varepsilon_\infty\left(1+
\frac{\omega_{\rm LO}^2-\omega_{\rm TO}^2}{\omega_{\rm TO}^2}\right)
=\varepsilon_\infty\frac{\omega_{\rm LO}^2}{\omega_{\rm TO}^2}=12.94 .
\end{equation}
This is the Lyddane--Sachs--Teller relation. Because \eqref{energy} contains no strain, it gives the static permittivity at fixed strain. GaAs is piezoelectric, and a crystal free to shear has a value higher by $e_{14}^2/(\varepsilon_0c_{44})$, roughly $0.05$ for rough values $|e_{14}|=0.16\ \mathrm{C/m^2}$ and $c_{44}=59$ GPa. The same substitution shows that \eqref{epsilon} vanishes at $\omega_{\rm LO}$, as a longitudinal wave without free charge requires.

\section{A second case with a known charge}

The derivation hides the fields inside the cell in $K$, $Z$ and $\varepsilon_\infty$. A classical lattice in which those fields are explicit can test this step. Take the masses and lattice constant of GaAs, bare charges $\pm0.50e$, a spring of 175 N/m between the rigid sublattices, and atomic polarizabilities $\alpha_1=1.50\,\varepsilon_0\Omega$ and $\alpha_2=0.78\,\varepsilon_0\Omega$. These are round model values, not properties of the atoms.

At a site of tetrahedral symmetry, the dipoles inside a surrounding sphere give no net field: their field tensor must be a scalar, and it has zero trace. The polarized matter outside the sphere adds $P/(3\varepsilon_0)$ to the macroscopic field. At $E=0$ the induced dipoles sum to $(\alpha_1+\alpha_2)P/(3\varepsilon_0)$, so
\begin{equation}
P=\frac{0.50\,ew}{\Omega}+sP,\qquad
s=\frac{\alpha_1+\alpha_2}{3\varepsilon_0\Omega}=0.76 .
\end{equation}
Thus $Z=0.50/(1-0.76)=2.083$. The Born charge exceeds the bare charge fourfold because the moving ion polarizes its surroundings. With the ions clamped and a field applied, $P=3s\varepsilon_0[E+P/(3\varepsilon_0)]$, which gives $\varepsilon_\infty=1+3s/(1-s)=10.5$.

The frequencies were found separately, by summing the dipole interactions over the lattice and diagonalizing the dynamical matrix. They are $267.90$ and $290.24\ \mathrm{cm^{-1}}$. Equation \eqref{result} then returns $2.08333$, equal to the charge computed from the dipole response. In four propagation directions, $[100]$, $[110]$, $[111]$ and $[124]$, the largest discrepancy was $3.6\times10^{-10}e$. This tests the treatment of local fields, screening, mass and cell volume; it does not establish the charge of real GaAs.

\section{Comparison of estimate and solution}

The scaling estimate was $2.16$, and the solution is $2.20$. The field equations confirm the numerical factor of one and the single power of $\varepsilon_\infty$. What remains is the linearized frequency difference. The estimate replaced $(\omega_{\rm LO}-\omega_{\rm TO})(\omega_{\rm LO}+\omega_{\rm TO})$ by $2\omega_{\rm TO}(\omega_{\rm LO}-\omega_{\rm TO})$, so
\begin{equation}
\frac{|Z|_{\rm estimate}}{|Z|}
=\sqrt{\frac{2\omega_{\rm TO}}{\omega_{\rm LO}+\omega_{\rm TO}}}
=\sqrt{\frac{536}{560}}=0.978 .
\end{equation}
The estimate is 2 percent low. If $\omega_{\rm LO}$ were twice $\omega_{\rm TO}$, the ratio would fall to $\sqrt{2/3}=0.82$.

Errors in the physical factors cost more. Using the cube volume $a^3$ for $\Omega$ doubles the answer to $4.41$. Omitting $\varepsilon_\infty$ reduces it to $0.67$.

\section{How far the number can be trusted}

The logarithm of \eqref{result}, differentiated, gives for small changes
\begin{equation}
\frac{\delta|Z|}{|Z|}=\frac{\delta\varepsilon_\infty}{2\varepsilon_\infty}
+\frac{3\,\delta a}{2a}
+\frac{\omega_{\rm LO}\delta\omega_{\rm LO}-\omega_{\rm TO}\delta\omega_{\rm TO}}
{\omega_{\rm LO}^2-\omega_{\rm TO}^2} .
\end{equation}
The last denominator is a small difference of large squares. If the two wavenumbers err by $1\ \mathrm{cm^{-1}}$ in opposite directions, the change is $560/13440$, about 4 percent: $|Z|$ becomes $2.11$ or $2.29$. A common shift $\delta\omega$ contributes $\delta\omega/(\omega_{\rm LO}+\omega_{\rm TO})$. Lowering both modes equally by $3\ \mathrm{cm^{-1}}$, a rough allowance for heating by some 200 K, thus gives $2.19$. If the two shifts differed by $1\ \mathrm{cm^{-1}}$, that difference alone would change $|Z|$ by about 2 percent. Raising $\varepsilon_\infty$ by $0.1$ gives $2.21$, and expanding the lattice constant by 0.1 percent also gives $2.21$; in each case the other inputs are held fixed. Rounding to whole wavenumbers alone allows $2.16$ to $2.25$, so the data support two digits, and errors of $1\ \mathrm{cm^{-1}}$ move the second digit by one. The same opposite errors of $1\ \mathrm{cm^{-1}}$ place the field between $0.78$ and $0.84$ MV/cm and the static permittivity between $12.8$ and $13.1$.

Two other omissions are negligible here. With a constant damping of $3\ \mathrm{cm^{-1}}$ in the oscillator response, the peaks of $\operatorname{Im}\varepsilon$ and $-\operatorname{Im}(1/\varepsilon)$ move by about $-0.004\ \mathrm{cm^{-1}}$. At a wavevector of $5\times10^5\ \mathrm{cm^{-1}}$, below the roughly $0.7$ to $1.1\times10^6\ \mathrm{cm^{-1}}$ of Raman backscattering from GaAs with visible light, retardation moves the TO mode by $-0.003\ \mathrm{cm^{-1}}$; a larger wavevector gives a smaller shift. Neither changes $|Z|$ at the digits kept.

The input values are rough room-temperature values for undoped GaAs, and the implied static permittivity agrees with the familiar rough value of 13. Device layers often break the assumption of no free carriers. Electrons add $-\varepsilon_\infty\omega_p^2/\omega^2$ to \eqref{epsilon} in the long-wave, undamped Drude model, where $\omega_p^2=ne^2/(\varepsilon_0\varepsilon_\infty m^*)$, $n$ is the electron density and $m^*$ the effective mass. The longitudinal modes are then coupled vibrations of lattice and electrons. For a rough $m^*$ of $0.067$ electron masses and $n=10^{16}\ \mathrm{cm^{-3}}$, the upper mode lies at $292.34\ \mathrm{cm^{-1}}$; mistaking it for $\omega_{\rm LO}$ gives $|Z|=2.22$. At $10^{17}\ \mathrm{cm^{-3}}$ it lies at $295.74\ \mathrm{cm^{-1}}$ and gives a false charge of $2.38$, about 8 percent too high. These shifts indicate size only. At Raman wavevectors the thermal motion of the electrons across a wavelength, neglected here, changes the shift by a similar fraction at both densities. In a collisionless model at 300 K the shift rises by about 30 percent at $5\times10^5\ \mathrm{cm^{-1}}$, rises by 70 to 90 percent near $8\times10^5\ \mathrm{cm^{-1}}$, and falls slightly below the Drude value near $1.15\times10^6\ \mathrm{cm^{-1}}$, where Landau damping is strong. Equation \eqref{result} needs the LO frequency of carrier-free material, or one from which the coupling has been removed. The numerical output lists the values behind these comparisons.

\section*{Computed results}
\begin{verbatim}
TO, LO wavenumbers: 268, 292 cm^-1
electronic permittivity: 10.9 (relative)
lattice constant: 5.653 angstrom
Ga, As masses: 69.723, 74.9216 u
reduced mass: 36.1144 u = 5.9969e-26 kg
primitive-cell volume: 45.162 angstrom^3
primitive-cell volume: 4.5162e-29 m^3
angular frequency per cm^-1: 1.88365e+11 rad/s
difference of squares: 13440 cm^-2
difference of squares: 4.7687e+26 rad^2/s^2
Born charge times e: 3.5305e-19 C
BORN CHARGE MAGNITUDE: 2.2036 e
TO, LO force constants: 152.83, 181.42 N/m
extra force constant from the field: 28.60 N/m
relative displacement: 1 pm
ionic polarization Z e w/Omega: 0.7817 uC/cm2
longitudinal field magnitude: 0.8100 MV/cm
implied static permittivity: 12.940 (relative)
slip, cube volume a^3 used: 4.407 e
slip, eps_inf omitted: 0.667 e
test lattice: bare charge 0.50 e, spring 175 N/m
test lattice: polarizabilities 1.50, 0.78 eps0*Omega
test lattice: TO 267.90, LO 290.24 cm^-1
test lattice: eps_inf 10.500, static 12.325 (relative)
test lattice: Born charge by response 2.08333 e
test lattice: Born charge by formula 2.08333 e
test lattice: largest error, 4 directions 3.6e-10 e
Z, TO +1 and LO -1 cm^-1: 2.110 e
Z, TO -1 and LO +1 cm^-1: 2.294 e
Z, eps_inf +0.1: 2.2137 e
Z, both modes -3 cm^-1: 2.1918 e
Z, lattice constant +0.1 percent: 2.2069 e
damping 3 cm^-1: peak shifts TO -0.0042, LO -0.0039 cm^-1
Z from damped peaks: 2.2036 e
Raman wavevector: 5e+05 cm^-1 (angular)
TO shift by retardation: -0.0031 cm^-1
Z with retarded TO: 2.2037 e
electron mass for carriers: 0.067 m_e
n=1e+16 cm^-3: plasma 35.0, upper mode 292.34 cm^-1, false Z 2.220 e
n=1e+17 cm^-3: plasma 110.8, upper mode 295.74 cm^-1, false Z 2.377 e
\end{verbatim}
